# Do Elemental Reference Energies Enter Chemical Potentials at Ternary Stability Vertices?

A defect calculation in a ternary crystal needs the chemical potentials of its three components, and these can be evaluated at the vertices of the host's stability region. The computed energy of an elemental phase, such as molecular oxygen, may carry a larger error than the energies of the compounds. This problem asks where such an error goes.

**Setting.** The host $h$ and each competing phase $p$ have a composition vector $\mathbf m_p$, the numbers of atoms in one formula unit, and a total energy $E_p$ per formula unit. The vector $\boldsymbol\mu$ holds the absolute chemical potentials, on the same energy scale as the $E_p$. Element $i$ has energy $E_i$ per atom. Phases are stoichiometric, and thermal and pressure terms are left out until part (f). Unless stated otherwise, "changing an elemental energy" means changing $E_i$ with all compound total energies held fixed.

The example is a model in the regime of SrTiO$_3$, with components in the order Sr, Ti, O. The elemental energies are round choices, $(-2,-8,-5)$ eV per atom, because the zero of total energy is arbitrary. Rough formation enthalpies then give these total energies:

| Phase | Formation enthalpy (eV) | Total energy (eV) |
|---|---|---|
| SrTiO$_3$ | $-17.0$ | $-42.0$ |
| SrO | $-6.1$ | $-13.1$ |
| TiO$_2$ | $-9.8$ | $-27.8$ |
| Ti$_2$O$_3$ | $-16.0$ | $-47.0$ |
| TiO | $-5.6$ | $-18.6$ |

## (a) A vertex fixed by compounds

*Derive the conditions on $\boldsymbol\mu$. Find $\boldsymbol\mu$ where the host meets two compounds, and its derivative with respect to each $E_i$. Evaluate it for TiO$_2$ and Ti$_2$O$_3$. Can SrO and TiO$_2$ fix a vertex?*

**Solution.** Forming one unit of phase $p$ from the atomic reservoirs costs $E_p-\mathbf m_p\cdot\boldsymbol\mu$. For the host in equilibrium this cost is zero. A competing phase must not gain energy by precipitating, so its cost must not be negative:
$$\mathbf m_h\cdot\boldsymbol\mu=E_h,\qquad \mathbf m_p\cdot\boldsymbol\mu\le E_p,\qquad \mu_i\le E_i. \tag{1}$$
The last condition is the second one applied to an element.

The host equality leaves a plane in the three-dimensional space of potentials. At a vertex two inequalities become equalities. If they belong to compounds $c$ and $d$, then
$$N\boldsymbol\mu=\mathbf E,\qquad N=\begin{pmatrix}\mathbf m_h\\ \mathbf m_c\\ \mathbf m_d\end{pmatrix},\qquad \mathbf E=\begin{pmatrix}E_h\\E_c\\E_d\end{pmatrix}. \tag{2}$$
For $\det N\ne0$ the solution is $\boldsymbol\mu=N^{-1}\mathbf E$. The matrix contains atom counts and the right-hand side contains compound total energies. Neither changes with $E_i$, hence
$$\frac{\partial\boldsymbol\mu}{\partial E_i}=0\quad\text{for every element }i. \tag{3}$$
This concerns the position of the intersection. Whether the intersection is allowed by (1) is a separate question, taken up in (b).

For TiO$_2$ and Ti$_2$O$_3$ the equations, in eV, are
$$\mu_{\rm Sr}+\mu_{\rm Ti}+3\mu_{\rm O}=-42.0,\quad \mu_{\rm Ti}+2\mu_{\rm O}=-27.8,\quad 2\mu_{\rm Ti}+3\mu_{\rm O}=-47.0.$$
Twice the second minus the third gives $\mu_{\rm O}=-55.6+47.0=-8.6$. The second then gives $\mu_{\rm Ti}=-27.8+17.2=-10.6$, and the first gives $\mu_{\rm Sr}=-42.0+10.6+25.8=-5.6$. In hartree, $\boldsymbol\mu=(-0.206,-0.390,-0.316)$.

The remaining conditions hold: SrO requires $-14.2\le-13.1$, TiO requires $-19.2\le-18.6$, and each potential lies below its elemental energy. The point is therefore a vertex.

SrO and TiO$_2$ cannot replace this pair. Their compositions add up to that of the host, so $\det N=0$. Adding their two equalities would require $E_h=E_{\rm SrO}+E_{\rm TiO_2}$, whereas the left side is lower by $1.1$ eV. The three planes have no common point. Had the energies been equal, the planes would have shared a line, and the host would have been only marginally stable.

## (b) Survival of the vertex

*For which changes $E_i\to E_i+\delta_i$ does a compound vertex survive? Apply the answer to the vertex fixed by SrO and TiO when elemental Ti becomes more stable.*

**Solution.** Changing elemental energies leaves the intersection and all compound inequalities alone. The elemental inequalities become $\mu_i\le E_i+\delta_i$, so the vertex survives if and only if
$$\delta_i\ge\mu_i-E_i\quad\text{for all }i. \tag{4}$$
Raising elemental energies cannot remove it; lowering one far enough does.

At the SrO–TiO vertex, subtracting both compound equations from the host equation gives $\mu_{\rm O}=-42.0+13.1+18.6=-10.3$ eV. It follows that $\mu_{\rm Sr}=-13.1+10.3=-2.8$ eV and $\mu_{\rm Ti}=-18.6+10.3=-8.3$ eV. Since $E_{\rm Ti}=-8.0$ eV, the vertex tolerates a lowering of $0.3$ eV.

This margin is a reaction energy. The reaction
$$\mathrm{SrO+2\,TiO\rightarrow SrTiO_3+Ti}$$
balances. At the vertex the reactants have energy $(\mathbf m_{\rm SrO}+2\mathbf m_{\rm TiO})\cdot\boldsymbol\mu=E_h+\mu_{\rm Ti}$. The reaction energy is therefore $E_h+E_{\rm Ti}-(E_h+\mu_{\rm Ti})=E_{\rm Ti}-\mu_{\rm Ti}=0.3$ eV. When it turns negative, SrO and TiO no longer coexist stably; they form the host and titanium metal.

A lowering by $0.2$ eV leaves the vertex where it was. A lowering by $0.5$ eV, to $E_{\rm Ti}=-8.5$ eV, cuts it off and leaves two vertices that touch titanium:

- With SrO, the host equation becomes $\mu_{\rm Sr}+3\mu_{\rm O}=-33.5$ eV. Subtracting $\mu_{\rm Sr}+\mu_{\rm O}=-13.1$ eV gives $\mu_{\rm O}=-10.2$ eV and $\mu_{\rm Sr}=-2.9$ eV.
- With TiO, $\mu_{\rm O}=-18.6+8.5=-10.1$ eV and $\mu_{\rm Sr}=-42.0+8.5+30.3=-3.2$ eV.

At equality in (4) an elemental plane passes through the compound vertex. Raising that elemental energy leaves the point in place, while lowering it cuts the point off. The response is then one-sided, and (3) holds as a two-sided derivative only for strict inequality.

## (c) A vertex that touches an element

*Let the host, one compound $c$ and element $A$ fix a vertex. How does each potential respond to $E_A$? Can a component remain unaffected? What happens when two elements touch the vertex? Apply the result to a rise of $E_{\rm O}$ by $0.4$ eV per atom.*

**Solution.** The equations are $\mathbf m_h\cdot\boldsymbol\mu=E_h$, $\mathbf m_c\cdot\boldsymbol\mu=E_c$ and $\mu_A=E_A$. Write $\boldsymbol\mu'=\partial\boldsymbol\mu/\partial E_A$ and differentiate:
$$\mathbf m_h\cdot\boldsymbol\mu'=0,\qquad \mathbf m_c\cdot\boldsymbol\mu'=0,\qquad \mu'_A=1.$$
The first two conditions make $\boldsymbol\mu'$ parallel to $\mathbf v=\mathbf m_h\times\mathbf m_c$. The third fixes its length:
$$\frac{\partial\boldsymbol\mu}{\partial E_A}=\frac{\mathbf v}{v_A}. \tag{5}$$
The determinant of the three composition rows is $\mathbf v\cdot\mathbf e_A=v_A$, where $\mathbf e_A$ is the composition of the element. It is nonzero whenever the vertex is defined.

Thus $\mu_A$ follows $E_A$ with slope one. Another component, $B$, has a slope proportional to
$$v_B=m_{h,C}\,m_{c,A}-m_{h,A}\,m_{c,C}.$$
It vanishes when host and compound contain $A$ and $C$ in the same ratio. A host $ABC$ with compound $AC$ is an example: subtracting their equations gives $\mu_B=E_{ABC}-E_{AC}$, without $E_A$. Dependence on the touching element is therefore certain for that element's own potential, but not for every potential.

If elements $A$ and $B$ both touch the vertex, the host equation gives
$$\mu_C=\frac{E_h-m_{h,A}E_A-m_{h,B}E_B}{m_{h,C}},\qquad \frac{\partial\mu_C}{\partial E_A}=-\frac{m_{h,A}}{m_{h,C}}.$$

For the host with TiO$_2$ and O$_2$,
$$\mathbf v=(1,1,3)\times(0,1,2)=(2-3,\;0-2,\;1-0)=(-1,-2,1).$$
Since $v_{\rm O}=1$, a rise of $0.4$ eV changes the potentials by $(-0.4,-0.8,+0.4)$ eV. Titanium moves twice as far as oxygen because $\mu_{\rm Ti}+2\mu_{\rm O}$ is fixed by TiO$_2$.

The vertex with SrO and O$_2$ changes by the same amounts. Since $\mathbf m_{\rm SrO}=\mathbf m_h-\mathbf m_{\rm TiO_2}$, its cross product with the host is the previous one with reversed sign, and the ratio in (5) is unchanged. The other three vertices of the model, fixed by TiO$_2$–Ti$_2$O$_3$, Ti$_2$O$_3$–TiO and SrO–TiO, do not move.

## (d) Relative potentials and fixed formation enthalpies

*Define $\Delta\mu_i=\mu_i-E_i$. How does it respond at a compound vertex? What changes if formation enthalpies, rather than compound total energies, are held fixed?*

**Solution.** Let $\mathbf E_{\rm el}$ be the vector of elemental energies. The formation enthalpy is $\Delta H_p=E_p-\mathbf m_p\cdot\mathbf E_{\rm el}$. Subtracting $N\mathbf E_{\rm el}$ from both sides of (2) gives
$$N\Delta\boldsymbol\mu=\Delta\mathbf H,\qquad \boldsymbol\mu=\mathbf E_{\rm el}+N^{-1}\Delta\mathbf H. \tag{6}$$
The elemental energies seem to have returned, but $\Delta\mathbf H=\mathbf E-N\mathbf E_{\rm el}$ contains them with the opposite sign. At fixed $\mathbf E$ they cancel in $\boldsymbol\mu$, while $\Delta\boldsymbol\mu$ changes by $-\boldsymbol\delta$.

At the TiO$_2$–Ti$_2$O$_3$ vertex the initial relative potentials are $(-3.6,-2.6,-3.6)$ eV. After the rise of $E_{\rm O}$ they are $(-3.6,-2.6,-4.0)$ eV. A diagram drawn in relative potentials shows this vertex moving although the absolute potentials are fixed.

Now suppose the $\Delta H_p$ are fixed, for instance taken from measurement, and the compound energies are rebuilt from them. Then $\mathbf E$ changes by $N\boldsymbol\delta$, and (2) gives
$$\boldsymbol\mu\rightarrow N^{-1}(\mathbf E+N\boldsymbol\delta)=\boldsymbol\mu+\boldsymbol\delta.$$
Every absolute potential follows its element, even at a compound vertex. Result (3) thus belongs to a procedure in which compound total energies are computed independently of the elements.

## (e) The meaning in terms of phase mixtures

*Relate $\boldsymbol\mu$ to the lowest energy of a mixture of phases, and explain (3) without inverting a matrix.*

**Solution.** For given atom numbers $\mathbf n$, let $x_p\ge0$ be the amounts of the phases and define
$$E_{\min}(\mathbf n)=\min_{x_p\ge0}\sum_p x_pE_p,\qquad \sum_p x_p\mathbf m_p=\mathbf n.$$
Take a vertex $\boldsymbol\mu$ that satisfies (1). Every permitted mixture obeys
$$\sum_p x_pE_p\ge\sum_p x_p\,\mathbf m_p\cdot\boldsymbol\mu=\mathbf n\cdot\boldsymbol\mu.$$
A mixture of the three vertex phases attains equality, because each of them satisfies $E_p=\mathbf m_p\cdot\boldsymbol\mu$. Hence $E_{\min}(\mathbf n)=\mathbf n\cdot\boldsymbol\mu$ for all $\mathbf n$ that these phases can make up with non-negative amounts. When all three amounts are positive, small changes of $\mathbf n$ stay in this range, and
$$\mu_i=\frac{\partial E_{\min}}{\partial n_i}. \tag{7}$$

At a compound vertex the optimal mixture contains no elemental phase. Changing an elemental energy alters the energy of competitors that are absent from the mixture, and has no effect until one of them enters. That event is the loss of the vertex found in (b).

Relation (7) also gives a test that does not solve (2). The minimum was found by linear programming and differentiated numerically around one formula unit of each vertex phase, with steps of $0.05$ atom. For all five vertices the derivatives agreed with the solutions of the linear equations within $10^{-6}$ eV. Repeating this after the rise of $E_{\rm O}$ confirmed the changes stated in (c).

## (f) Vacancy energy and oxygen pressure

*A neutral oxygen vacancy has the supercell energy difference $E_D-E_H=11.0$ eV, a round choice. Find its formation energy at the TiO$_2$–O$_2$ and TiO$_2$–Ti$_2$O$_3$ vertices before and after the rise of $E_{\rm O}$. Which oxygen pressure corresponds to the second vertex at 1000 K?*

**Solution.** If a defect changes the atom numbers by $\Delta n_i$, these atoms come from the reservoirs, and
$$E_f=E_D-E_H-\sum_i\Delta n_i\mu_i.$$
For the vacancy $\Delta n_{\rm O}=-1$, so $E_f=11.0\ \text{eV}+\mu_{\rm O}$. At the O$_2$ vertex it rises from $11.0-5.0=6.0$ eV to $6.4$ eV. At the compound vertex it is $11.0-8.6=2.4$ eV both times. At 1000 K, $kT=0.0862$ eV. With all else fixed, the dilute neutral-vacancy density at the O$_2$ vertex falls by the factor $e^{-0.4/0.0862}\approx0.0096$.

To obtain a pressure, treat O$_2$ as an ideal gas. From $\mu=-kT\ln(q/\mathcal N)$, with molecular partition function $q$, $\mathcal N$ molecules and $V/\mathcal N=kT/p$, half the molecular potential is
$$\mu_{\rm O}=E_{\rm O}+g(T)+\tfrac12kT\ln\frac p{p_0},$$
$$g=\frac12\left[\frac{\varepsilon}{2}-kT\ln\left(3\,\frac{kT}{p_0\Lambda^3}\,\frac{kT}{2B}\,\frac1{1-e^{-\varepsilon/kT}}\right)\right].$$
Here $p_0=1$ atm $=760$ Torr, $\varepsilon\approx0.20$ eV is the vibrational quantum, and $\Lambda=h/\sqrt{2\pi(2m_{\rm O})kT}$. The factor 3 counts the spin states. With bond length $d\approx0.12$ nm, $B=\hbar^2/(m_{\rm O}d^2)$ is the rotational constant; the 2 beside it appears because half the rotational levels are allowed. The result is $g=-1.05$ eV. Solving for the pressure,
$$p=p_0\exp\frac{2(\mu_{\rm O}-E_{\rm O}-g)}{kT}
=760\,\exp\frac{2(-3.6+1.05)}{0.0862}\ \text{Torr}\approx10^{-23}\ \text{Torr}.$$

After the rise of $E_{\rm O}$ the same $\mu_{\rm O}$ corresponds to about $10^{-27}$ Torr. The vacancy energy at the compound vertex is independent of $E_{\rm O}$, but the gas pressure assigned to that vertex is not. A calculation that starts from a given pressure and builds $\mu_{\rm O}$ on the computed $E_{\rm O}$, as here, brings the elemental error back.

## (g) Independence is not accuracy

*Estimate how compound-energy errors, vibrations and an omitted phase affect the TiO$_2$–Ti$_2$O$_3$ vertex, and compare the model with real SrTiO$_3$.*

**Solution.** Solving the equations of (a) with symbols gives
$$\mu_{\rm O}=2E_{\rm TiO_2}-E_{\rm Ti_2O_3},\qquad \mu_{\rm Ti}=2E_{\rm Ti_2O_3}-3E_{\rm TiO_2},$$
$$\mu_{\rm Sr}=E_h-\mu_{\rm Ti}-3\mu_{\rm O}=E_h-3E_{\rm TiO_2}+E_{\rm Ti_2O_3}.$$
If each compound energy may err independently by $\pm0.1$ eV per formula unit, the largest errors are the sums of the absolute coefficients times $0.1$ eV: $0.5$ eV for Sr, $0.5$ eV for Ti and $0.3$ eV for O. The last is comparable with the elemental error that the vertex avoids.

For vibrations, give each atom three oscillators of quantum $\varepsilon_p$. Summing the levels $(n+\tfrac12)\varepsilon_p$ gives the free energy per atom $f_p=3kT\ln[2\sinh(\varepsilon_p/2kT)]$. With quanta of 50, 50 and 45 meV for SrTiO$_3$, TiO$_2$ and Ti$_2$O$_3$, the potentials shift by $(-0.28,-0.42,0.00)$ eV at 1000 K. The oxygen shift is $6f_{\rm TiO_2}-5f_{\rm Ti_2O_3}$. Its near-cancellation belongs to these chosen quanta and is no general rule.

An omitted Ti$_3$O$_5$ phase would cut off the vertex if its formation enthalpy lay below $3(-2.6)+5(-3.6)=-25.8$ eV. Placed $0.2$ eV lower, it has total energy $-24.0-25.0-26.0=-75.0$ eV and creates two vertices:

- With TiO$_2$, $\mu_{\rm O}=3(-27.8)+75.0=-8.4$ eV.
- With Ti$_2$O$_3$, $\mu_{\rm O}=2(-75.0)-3(-47.0)=-9.0$ eV.

The vacancy energy becomes $2.6$ or $2.0$ eV instead of $2.4$ eV. Both vertices are again free of elements, so (3) applies to them, but the missing phase mattered.

In real SrTiO$_3$ further titanium oxides and layered strontium titanates compete, and rough enthalpies cannot decide such narrow margins. The pressure is even less certain: the error of $\pm0.3$ eV in $\mu_{\rm O}$ found above moves it between about $10^{-26}$ and $10^{-20}$ Torr. A pressure near $10^{-23}$ Torr is far below what vacuum pumps reach, so it should be read as an oxygen activity set by a reducing gas mixture or by coexisting solids. At 1000 K and 1 atm of O$_2$, $\mu_{\rm O}$ lies $1.05$ eV below the O$_2$ vertex, which lowers the model's vacancy energy there from $6.0$ to about $4.95$ eV. This counts the thermal terms of the gas only. The three 50 meV oscillators removed from the crystal with the atom carry $f=-0.14$ eV, so in the oscillator model above the value would be about $5.1$ eV.

Oxygen vacancies can also be charged. For charge $+2$ the formation energy contains twice the Fermi energy, so a Fermi-level shift of $0.1$ eV changes it by $0.2$ eV. The density factor in (f) carries over to charged vacancies at fixed Fermi level. If doubly charged vacancies instead supply all the electrons, with density $n=2[V]$ in a nondegenerate band, then $[V]n^2\propto e^{-\mu_{\rm O}/kT}$ makes $[V]\propto e^{-\mu_{\rm O}/3kT}$. A rise of $\mu_{\rm O}$ by $0.4$ eV then reduces the density to about one fifth, not one hundredth. This premise belongs to reducing conditions such as $E_f=2.4$ eV, where the error in $E_{\rm O}$ reaches $\mu_{\rm O}$ only if $\mu_{\rm O}$ is built from a given pressure. It fails at the O$_2$ vertex of the model: for a gap near 3 eV, band densities of states near $10^{21}$ cm$^{-3}$ and shallow donor levels, thermal electron–hole pairs at 1000 K ($10^{13}$ cm$^{-3}$ or more) far outnumber the vacancies at $E_f=6.0$ eV. They pin the Fermi level, and the factor of one hundredth holds there.

## Table of computed values

```
Order of triples: Sr Ti O
Elemental energies (eV/atom): -2.000 -8.000 -5.000
SrTiO3: formation -17.0 eV, total -42.0 eV
SrO: formation -6.1 eV, total -13.1 eV
TiO2: formation -9.8 eV, total -27.8 eV
Ti2O3: formation -16.0 eV, total -47.0 eV
TiO: formation -5.6 eV, total -18.6 eV
Vertices of SrTiO3: absolute mu | mu minus element (eV)
O2+SrO: -8.100 -18.900 -5.000 | -6.100 -10.900 0.000
O2+TiO2: -9.200 -17.800 -5.000 | -7.200 -9.800 0.000
SrO+TiO: -2.800 -8.300 -10.300 | -0.800 -0.300 -5.300
TiO2+Ti2O3: -5.600 -10.600 -8.600 | -3.600 -2.600 -3.600
Ti2O3+TiO: -3.800 -8.800 -9.800 | -1.800 -0.800 -4.800
Rise of O elemental energy: 0.40 eV/atom
Changes of absolute mu after this rise (eV):
O2+SrO: -0.400 -0.800 0.400
O2+TiO2: -0.400 -0.800 0.400
SrO+TiO: 0.000 0.000 0.000
TiO2+Ti2O3: 0.000 0.000 0.000
Ti2O3+TiO: 0.000 0.000 0.000
TiO2+Ti2O3: new mu minus element (eV): -3.600 -2.600 -4.000
TiO2+Ti2O3: absolute mu (hartree): -0.20580 -0.38954 -0.31604
Fixed formation enthalpies, element shifts (eV): 0.100 0.200 0.400
Resulting shifts at TiO2+Ti2O3 (eV): 0.100 0.200 0.400
SrO + TiO2 -> SrTiO3 energy: -1.10 eV
SrO+TiO vertex: Ti survival margin 0.30 eV
Ti shifts tested: -0.2 (survives), -0.5 eV (cut off)
New vertex Ti+SrO, mu (eV): -2.900 -8.500 -10.200
New vertex Ti+TiO, mu (eV): -3.200 -8.500 -10.100
Slope of mu with Ti energy at Ti+SrO: 0.500 1.000 -0.500
Vacancy supercell difference: 11.0 eV
Vacancy energy, O2+TiO2: 6.00 -> 6.40 eV
Vacancy energy, TiO2+Ti2O3: 2.40 -> 2.40 eV
Temperature: 1000 K, kT = 0.08617 eV
Vacancy density factor at O2+TiO2: 9.64e-03
O2 inputs: bond 0.121 nm, vibration 0.196 eV
Thermal O potential at 1 atm: -1.050 eV/atom
O2 pressure at TiO2+Ti2O3: 1.49e-23 Torr
The same after the rise of O energy: 1.39e-27 Torr
Oscillators SrTiO3 TiO2 Ti2O3 (meV): 50.000 50.000 45.000
Vibrational shifts at TiO2+Ti2O3 (eV): -0.277 -0.416 0.003
Error of each compound energy: 0.10 eV
Worst resulting errors of mu (eV): 0.500 0.500 0.300
Ti3O5 threshold formation enthalpy: -25.80 eV
Ti3O5 placed below threshold by: 0.20 eV
TiO2+Ti3O5: mu (eV) -5.800 -11.000 -8.400
Ti2O3+Ti3O5: mu (eV) -5.000 -10.000 -9.000
```
